Dear Clara,

Your mobility and your carrier concentration together fix the diffusion coefficient of a degenerate narrow-gap sample, once the dependence of the concentration on the chemical potential is known. Here is the derivation for Kane electrons, with n-type PbTe as the example.

\textbf{Premises and conventions.} Energies $E$ are measured upward from the conduction-band edge, and $e>0$, so an electron carries charge $-e$. I write $\mu$ for the chemical potential and $b$ for the mobility. The bands are rigid: neither $T$ nor the electron concentration $n$ alters them. There are $g_v$ equivalent valleys, each spin-degenerate, and holes are left out. In each valley two levels, separated by the gap $E_g$ at the valley centre, are coupled with squared strength $w^2=\sum_i P_i^2k_i^2$, where $i$ runs over the principal axes and $\mathbf k$ is counted from the valley centre. The energies then obey
\begin{equation}
\det\begin{pmatrix}-E & w\\ w & -E_g-E\end{pmatrix}=E(E+E_g)-w^2=0 .
\end{equation}
Dividing by $E_g$ and defining $1/m_i=2P_i^2/(\hbar^2E_g)$ and $\alpha=1/E_g$ gives, for the conduction branch $E\ge 0$,
\begin{equation}
\sum_i\frac{\hbar^2k_i^2}{2m_i}=\gamma(E),\qquad \gamma(E)=E(1+\alpha E).
\end{equation}

\textbf{Counting states.} The surface of energy $E$ is an ellipsoid with semi-axes $\sqrt{2m_i\gamma}/\hbar$. Its volume is $(4\pi/3)(2m_d\gamma)^{3/2}/\hbar^3$, with $m_d=(m_1m_2m_3)^{1/3}$. Multiplying by $2g_v/(2\pi)^3$ gives the number of states per unit volume below $E$,
\begin{equation}
N(E)=\frac{g_v}{3\pi^2}\left(\frac{2m_d}{\hbar^2}\right)^{3/2}\gamma^{3/2},
\end{equation}
and its derivative is the density of states,
\begin{equation}
g(E)=N'(E)=\frac{g_v}{2\pi^2}\left(\frac{2m_d}{\hbar^2}\right)^{3/2}\gamma^{1/2}\gamma' ,\qquad \gamma'=1+2\alpha E .
\end{equation}
At $T=0$ all states up to $E_F$ are filled, so $N(E_F)=n$. With $\gamma_F=\gamma(E_F)$, this condition and the positive root of $\alpha E_F^2+E_F-\gamma_F=0$ give
\begin{equation}
\gamma_F=\frac{\hbar^2}{2m_d}\left(\frac{3\pi^2n}{g_v}\right)^{2/3},\qquad
E_F=\frac{\sqrt{1+4\alpha\gamma_F}-1}{2\alpha}.
\end{equation}

\textbf{The thermal expansion.} Let $f$ be the Fermi function. In $n=\int_0^\infty g f\,dE$ I integrate by parts. The boundary terms vanish because $N(0)=0$ and $f$ decays exponentially while $N$ grows as a power. With $E=\mu+k_BT\,z$,
\begin{equation}
n=\int_{-\mu/k_BT}^{\infty}N(\mu+k_BTz)\,\frac{dz}{4\cosh^2(z/2)} .
\end{equation}
Take $\mu>0$ and $k_BT\ll\mu$. The weight falls as $e^{-|z|}$, so the region $|z|>\mu/(2k_BT)$ contributes terms exponentially small in $\mu/k_BT$. In the remaining region $N$ is smooth and may be expanded about $\mu$; extending the limits of the resulting moments to $\pm\infty$ again costs exponentially small terms. The weight integrates to 1 and its odd moments vanish by symmetry. Its second moment follows from one more integration by parts and a geometric series:
\begin{equation}
\int_{-\infty}^{\infty}\frac{z^2\,dz}{4\cosh^2(z/2)}
=4\int_0^\infty\frac{z\,dz}{e^z+1}
=4\sum_{j=1}^{\infty}\frac{(-1)^{j+1}}{j^2}=\frac{\pi^2}{3}.
\end{equation}
Half of this multiplies $(k_BT)^2N''=(k_BT)^2g'$. With $\theta=\pi^2(k_BT)^2/6$,
\begin{equation}
n=N(\mu)+\theta\,g'(\mu)+O(T^4).
\end{equation}

\textbf{The shift at fixed concentration.} Put $\mu=E_F+\delta$ and use $n=N(E_F)$. The terms of order $T^2$ must cancel, $g(E_F)\,\delta+\theta g'(E_F)=0$, because $\delta$ is itself of order $T^2$ and the terms in $\delta^2$ and $\theta\delta$ are of order $T^4$. Hence $\delta=-\theta L(E_F)$ with $L=g'/g$. Since $g\propto\gamma^{1/2}\gamma'$ and $\gamma''=2\alpha$, the logarithmic derivative is
\begin{equation}
L=\frac{\gamma'}{2\gamma}+\frac{\gamma''}{\gamma'} .
\end{equation}
Therefore
\begin{equation}
\mu(T)=E_F-\frac{\pi^2}{6}(k_BT)^2\left[\frac{1+2\alpha E_F}{2E_F(1+\alpha E_F)}+\frac{2\alpha}{1+2\alpha E_F}\right]+O(T^4).
\end{equation}
With $x=\alpha E_F$, the bracket times $E_F$ equals
\begin{equation}
2-\frac{1}{2(1+x)}-\frac{1}{1+2x},
\end{equation}
which rises steadily from $1/2$ at $x=0$ towards 2 as $x\to\infty$. At equal $E_F$ and $T$, the shift of a strongly non-parabolic band thus approaches four times the parabolic one.

\textbf{The Einstein relation.} Let the electrostatic potential $\phi$ vary slowly along a coordinate $r$, so that $n$ depends on position through the local $\mu$ alone, at uniform $T$ and composition. I take $b$ and the diffusion coefficient $D$, summed over valleys, to be scalars. With the field $F=-d\phi/dr$, the electric current density is
\begin{equation}
J=e\,n\,b\,F+e\,D\,\frac{dn}{dr}.
\end{equation}
In equilibrium $J=0$ and $\mu-e\phi$ is constant, so $d\mu/dr=-eF$ and $dn/dr=-eF\,(\partial n/\partial\mu)_T$. Inserting this and dividing by $eF$ leaves
\begin{equation}
\frac{eD}{b}=\frac{n}{(\partial n/\partial\mu)_T}.
\end{equation}
At leading order in $T$ the right side is $N/g$ at $E_F$. Because $N\propto\gamma^{3/2}$, this is $2\gamma/(3\gamma')$:
\begin{equation}
\frac{eD}{b}=\frac{2E_F(1+\alpha E_F)}{3(1+2\alpha E_F)}
=\frac{E_F}{3}\left[1+\frac{1}{1+2\alpha E_F}\right].
\end{equation}
The second form shows the ratio to $E_F$ falling steadily from $2/3$ in the parabolic limit $\alpha E_F\to0$ towards $1/3$ for $\alpha E_F\to\infty$. At equal $n$, $m_d$ and $g_v$, and hence equal $\gamma_F$, the parabolic band has $eD/b=2\gamma_F/3$. The Kane value is smaller by the factor $1+2\alpha E_F$.

The next term follows in the same way. Since $\partial f/\partial\mu=-\partial f/\partial E$, the expansion applied to $g$ in place of $N$ gives $(\partial n/\partial\mu)_T=g(\mu)+\theta g''(\mu)+O(T^4)$. Substituting $\mu=E_F-\theta L$ turns this into $g\,[1+\theta(g''/g-L^2)]=g\,(1+\theta L')$ at $E_F$. Consequently
\begin{equation}
\frac{eD}{b}=\frac{2E_F(1+\alpha E_F)}{3(1+2\alpha E_F)}\left[1-\theta L'(E_F)\right]+O(T^4),
\end{equation}
\begin{equation}
L'(E)=-\frac12\left[\frac1{E^2}+\frac{\alpha^2}{(1+\alpha E)^2}\right]-\frac{4\alpha^2}{(1+2\alpha E)^2}.
\end{equation}
Since $L'<0$, the first thermal correction raises the ratio at fixed $n$.

\textbf{Numbers for n-PbTe.} Take $n=0.030\ \mathrm{nm}^{-3}$, where $1\ \mathrm{nm}^{-3}=10^{21}\ \mathrm{cm}^{-3}$, and $T=77$ K. The compiled low-temperature gap is $E_g=0.19$ eV (arXiv:2302.06325), and I hold it fixed, so $\alpha=5.26\ \mathrm{eV}^{-1}$. The model's remaining parameters are assumed: $g_v=4$ valleys and a band-edge mass $m_d=0.1$ free-electron masses per valley. The results below therefore belong to this model of your material.

The counting formula gives $\gamma_F=140$ meV, hence $E_F=93.6$ meV and $\alpha E_F=0.493$. The thermal energy is $k_BT=6.64$ meV, less than a tenth of $E_F$. The chemical potential lies below $E_F$ by
\begin{equation}
E_F-\mu=0.899\ \mathrm{meV}.
\end{equation}
Put into the full Fermi integral, this $\mu$ returns the prescribed $n$ to better than one part in a thousand, whereas $\mu=E_F$ gives a concentration too high by 1.9 per cent.

The leading Einstein ratio is
\begin{equation}
\frac{eD}{b}=46.9\ \mathrm{meV},
\end{equation}
and the thermal correction raises it to 47.2 meV. A parabolic band with the same $n$, $m_d$ and $g_v$ would give 93.1 meV at leading order. The non-degenerate form $n\propto e^{\mu/k_BT}$ would give $eD/b=k_BT$, smaller than the corrected Kane value by a factor of 7.12. To obtain $D$ in this model, multiply your mobility by 47.2 mV.

Yours,

Martin